# Margin notes on the Mason–Schamp mobility and the Langevin polarisation limit

**The result.** For an ion of charge $e$ and mass $m$ in a gas of molecules of mass $M$, number density $N$ and temperature $T$, the low-field mobility is

$$K=\frac{3e}{16N}\left(\frac{2\pi}{\mu kT}\right)^{1/2}\frac{1}{\Omega^{(1,1)}(T)},\qquad \mu=\frac{mM}{m+M}.$$

If the ion attracts the molecules through the charge–induced-dipole potential alone, $K$ at fixed $N$ does not depend on $T$:

$$K=\frac{1}{\kappa N}\left(\frac{\varepsilon_0}{\pi\alpha\mu}\right)^{1/2}.$$

Here $\alpha$ is the polarisability volume, and $\kappa$ is the ratio of the momentum-transfer rate to the capture rate.

**Premises.**

- The ions are so dilute that they collide with gas molecules only.
- The gas is at rest and Maxwellian.
- Collisions are binary, classical and elastic, with a central potential $V(r)$. The ion keeps its identity, so proton transfer is excluded.
- The ion swarm is uniform and steady in a constant field $\mathbf E$.
- The drift velocity $\mathbf v_d=K\mathbf E$ is kept to first order.

SI units are used throughout, and $k$ is the Boltzmann constant.

## Note 1. Why the reduced mass enters the friction

Let $\mathbf v$ and $\mathbf V$ be the velocities of ion and molecule, and $\mathbf g=\mathbf v-\mathbf V$. The ion velocity is the centre-of-mass velocity plus $M\mathbf g/(m+M)$. A collision leaves the first part unchanged and turns $\mathbf g$ into $\mathbf g'$, so the ion momentum changes by

$$m\,\Delta\mathbf v=\mu(\mathbf g'-\mathbf g).$$

An elastic collision keeps $|\mathbf g'|=g$ and turns the vector by the deflection angle $\chi$. All azimuths of the collision plane are equally likely, so the part of $\mathbf g'$ perpendicular to $\mathbf g$ averages to zero. The mean momentum lost by the ion is therefore $\mu\mathbf g(1-\cos\chi)$.

Molecules of relative speed $g$ arrive with impact parameters between $b$ and $b+db$ at the rate $Ng\,2\pi b\,db$. Integration over $b$ produces the momentum-transfer cross section

$$Q=2\pi\int_0^\infty(1-\cos\chi)\,b\,db .$$

In the steady state the field supplies the momentum that collisions remove:

$$e\mathbf E=\mu N\langle gQ\,\mathbf g\rangle. \tag{1}$$

The brackets denote an average over both velocity distributions.

## Note 2. Where the closure is made

Equation (1) needs the ion distribution. The Mason–Schamp formula follows from one further premise: the ions have a Maxwellian distribution at the gas temperature $T$, displaced by $\mathbf v_d$.

The difference of two independent Gaussian vectors is Gaussian. Its mean is the difference of the means, here $\mathbf v_d$, and the variances of each component add:

$$\frac{kT}{m}+\frac{kT}{M}=\frac{kT}{\mu}.$$

The distribution of $\mathbf g$ is thus a Gaussian centred on $\mathbf v_d$. To first order in $\mathbf v_d$ it is

$$F(\mathbf g)=f_0(g)\left(1+\frac{\mu\,\mathbf g\cdot\mathbf v_d}{kT}\right),\qquad f_0=\left(\frac{\mu}{2\pi kT}\right)^{3/2}e^{-\mu g^2/2kT}.$$

The term $f_0$ alone contributes nothing to (1), because $gQ\,\mathbf g$ is odd in $\mathbf g$. In the second term isotropy replaces $g_z^2$ by $g^2/3$. Hence

$$eE=\frac{\mu^2N}{3kT}\,\langle g^3Q\rangle_0\,v_d,\qquad K=\frac{3e\,kT}{\mu^2N\langle g^3Q\rangle_0}. \tag{2}$$

## Note 3. Where 3/16 comes from

Define the collision integral with the normalisation

$$\Omega^{(1,1)}(T)=\frac{1}{2(kT)^3}\int_0^\infty Q(\varepsilon)\,\varepsilon^2e^{-\varepsilon/kT}\,d\varepsilon,\qquad \varepsilon=\tfrac12\mu g^2 .$$

Since $\int_0^\infty x^2e^{-x}dx=2$, a constant $Q$ gives $\Omega^{(1,1)}=Q$. The factor 3/16 belongs to this normalisation.

In spherical coordinates

$$\langle g^3Q\rangle_0=4\pi\left(\frac{\mu}{2\pi kT}\right)^{3/2}\int_0^\infty g^5Q\,e^{-\mu g^2/2kT}\,dg .$$

With $g\,dg=d\varepsilon/\mu$ and $g^4=4\varepsilon^2/\mu^2$, the integral equals $(4/\mu^3)\cdot2(kT)^3\,\Omega^{(1,1)}$. Collecting factors,

$$\langle g^3Q\rangle_0=\frac{16}{\sqrt{2\pi}}\left(\frac{kT}{\mu}\right)^{3/2}\Omega^{(1,1)} .$$

Insertion into (2) gives the Mason–Schamp formula stated at the top.

## Note 4. The factor one half in the polarisation potential

The ion is treated as a point charge and the molecule as an isotropic polarisable point. At distance $r$ the field is $\mathcal E=e/(4\pi\varepsilon_0r^2)$, and the induced dipole is $4\pi\varepsilon_0\alpha\mathcal E$. The dipole grows with the field, so the energy is an integral over the growing field:

$$V=-\int_0^{\mathcal E}4\pi\varepsilon_0\alpha\,\mathcal E'\,d\mathcal E'=-\frac{\alpha e^2}{8\pi\varepsilon_0r^4}\equiv-\frac{C}{r^4}.$$

## Note 5. The capture radius

At impact parameter $b$ the angular momentum is $\mu gb$, so the radial motion takes place in the effective potential

$$V_{\rm eff}=\frac{\varepsilon b^2}{r^2}-\frac{C}{r^4}.$$

Its derivative vanishes at $r^2=2C/(\varepsilon b^2)$, where $V_{\rm eff}$ has its maximum $\varepsilon^2b^4/(4C)$. The pair passes this barrier if the maximum lies below $\varepsilon$, that is, if $b<b_c$ with

$$b_c^4=\frac{4C}{\varepsilon}.$$

Because $\varepsilon=\mu g^2/2$, this means $b_c^2\,g=(8C/\mu)^{1/2}$. The speed cancels from the capture rate coefficient:

$$k_L=\pi b_c^2\,g=\pi\left(\frac{8C}{\mu}\right)^{1/2}=e\left(\frac{\pi\alpha}{\varepsilon_0\mu}\right)^{1/2}. \tag{3}$$

## Note 6. What happens to a captured pair

The potential $-C/r^4$ does not say how a pair that reaches $r=0$ comes apart. A premise must be added: a hard core of radius $r_c$ reflects the radial velocity, and $r_c\to0$ at fixed $\varepsilon$. This is the limit meant by "polarisation limit" here.

Angular momentum gives $r^2\dot\phi=gb$, and energy gives $\dot r^2=g^2(1-b^2/r^2-V/\varepsilon)$. With $u=1/r$, the angle swept on the way in equals that on the way out, so

$$\chi=\pi-2\int_0^{u_{\max}}\frac{b\,du}{\sqrt{1-b^2u^2+b_c^4u^4/4}} .$$

Set $\beta=b/b_c$ and $y=b_cu/\sqrt2$:

$$\chi=\pi-2\sqrt2\,\beta\int_0^{y_{\max}}\frac{dy}{\sqrt{1-2\beta^2y^2+y^4}}. \tag{4}$$

The energy has disappeared. The deflection depends on $\beta$ alone.

## Note 7. The two deflection functions

Let $\mathrm K(q)=\int_0^{\pi/2}(1-q\sin^2\varphi)^{-1/2}d\varphi$ be the complete elliptic integral with parameter $q$.

**Captured orbits, $\beta<1$.** The root in (4) has no zero, and $y_{\max}\to\infty$ as $r_c\to0$. Put $y=\tan(\varphi/2)$, with $\varphi$ running from 0 to $\pi$. Then

$$1-2\beta^2y^2+y^4=\frac{1-\frac12(1+\beta^2)\sin^2\varphi}{\cos^4(\varphi/2)},\qquad dy=\frac{d\varphi}{2\cos^2(\varphi/2)} .$$

The integral is $\mathrm K\big((1+\beta^2)/2\big)$. Writing $\beta^2=\cos\theta$ gives

$$\chi=\pi-2A(\theta),\qquad A(\theta)=\sqrt{2\cos\theta}\;\mathrm K\big(\cos^2(\theta/2)\big).$$

**Orbits that stay outside, $\beta>1$.** Write $\beta^2=\cosh p$. The quartic is $(e^{-p}-y^2)(e^{p}-y^2)$, and the pair turns back at $y_{\max}=e^{-p/2}$. Put $y=e^{-p/2}\sin\varphi$. The integral becomes $e^{-p/2}\,\mathrm K(e^{-2p})$, and since $2\cosh p\;e^{-p}=1+e^{-2p}$,

$$\chi=\pi-2B(p),\qquad B(p)=\sqrt{1+e^{-2p}}\;\mathrm K(e^{-2p}).$$

For large $p$, $\mathrm K(q)=\frac{\pi}{2}(1+q/4+\dots)$ gives $\chi\to-\frac{3\pi}{4}e^{-2p}$. The negative sign is that of attraction.

## Note 8. Momentum transfer is not capture

In scaled form $Q=\pi b_c^2\,\kappa$, with

$$\kappa=\int_0^\infty(1-\cos\chi)\,d(\beta^2).$$

Since $\chi=\pi-2A$ implies $1-\cos\chi=2\cos^2A$, and likewise for $B$,

$$\kappa=2\int_0^{\pi/2}\cos^2\!A(\theta)\,\sin\theta\,d\theta+2\int_0^\infty\cos^2\!B(p)\,\sinh p\,dp. \tag{5}$$

At large $p$ the second integrand falls as $e^{-4p}\sinh p$, so the integral converges. At $\theta\to0$ and $p\to0$ the elliptic integral diverges, which describes orbiting. The squared cosine stays bounded, however, and the weights $\sin\theta$ and $\sinh p$ vanish there.

Numerical integration of (5) gives:

| Orbits | Contribution to $\kappa$ |
|---|---|
| captured, $b<b_c$ | 0.8979 |
| outside, $b>b_c$ | 0.2073 |
| sum | 1.105 |

Isotropic scattering of every captured pair would make the first entry 1, because the mean of $\cos\chi$ would vanish. Reflection at the vanishing core gives less. The orbits outside $b_c$ more than make up the difference, and the momentum-transfer rate coefficient

$$k_m=gQ=\kappa k_L$$

exceeds the capture rate coefficient.

## Note 9. How the temperature drops out

With $b_c^2=(4C/\varepsilon)^{1/2}$ the cross section is $Q=\pi\kappa(4C/\varepsilon)^{1/2}$. The collision integral then contains $\int_0^\infty x^{3/2}e^{-x}dx=\Gamma(5/2)=\frac34\sqrt\pi$, and

$$\Omega^{(1,1)}=\frac{3\pi^{3/2}}{4}\,\kappa\left(\frac{C}{kT}\right)^{1/2}. \tag{6}$$

This $T^{-1/2}$ stands in the denominator of the Mason–Schamp formula and cancels the $T^{-1/2}$ of the prefactor:

$$K=\frac{3e}{16N}\left(\frac{2\pi}{\mu}\right)^{1/2}\frac{4}{3\pi^{3/2}\kappa\,C^{1/2}}=\frac{e}{\mu N\kappa k_L}=\frac{1}{\kappa N}\left(\frac{\varepsilon_0}{\pi\alpha\mu}\right)^{1/2}. \tag{7}$$

The middle form uses (3) to replace $C$. The charge cancels in the last form, because $k_L$ is itself proportional to $e$.

## Note 10. The closure was not needed for this potential

For $V=-C/r^4$ the product $gQ=k_m$ is a constant and can be taken out of the average in (1):

$$e\mathbf E=\mu Nk_m\langle\mathbf g\rangle=\mu Nk_m\mathbf v_d .$$

The gas has zero mean velocity, so $\langle\mathbf g\rangle=\mathbf v_d$ for every ion distribution with that mean. The result $K=e/(\mu Nk_m)$ is (7) again. Neither the displaced Maxwellian of Note 2 nor the restriction to first order in $\mathbf v_d$ was used. The other premises remain.

## Note 11. The numerical coefficient

The reduced mobility is $K_0=KN/N_0$, where $N_0$ is the ideal-gas density at 273.15 K and 101325 Pa. From (7),

$$K_0=\frac{1}{\kappa N_0}\left(\frac{\varepsilon_0}{\pi\alpha\mu}\right)^{1/2}=\frac{c_0}{\sqrt{\alpha\mu}} .$$

With $\alpha$ in cubic ångström and $\mu$ in atomic mass units, $c_0$ = 13.87 when $K_0$ is in cm²/(V s).

## Illustration: $\mathrm{H_3^+}$ in $\mathrm{H_2}$ at two temperatures

Take a model hydrogen plasma with ion mass 3.023 amu and molecular mass 2.016 amu, so that $\mu$ = 1.209 amu. The polarisability volume is an assumed parameter, $\alpha$ = 0.8 Å³. The gas pressure is 100 Pa, and $N=p/kT$.

Equation (3) gives $k_L$ = 1.90 × 10⁻⁹ cm³/s, and multiplication by $\kappa$ gives $k_m$ = 2.11 × 10⁻⁹ cm³/s. The collision integrals follow from (6), and the mobilities from the Mason–Schamp formula:

| Quantity | 77 K | 300 K |
|---|---|---|
| $N$ (cm⁻³) | 9.41 × 10¹⁶ | 2.41 × 10¹⁶ |
| $\Omega^{(1,1)}$ (Å²) | 136 | 68.9 |
| $K$ (m²/(V s)) | 0.403 | 1.57 |
| $K_0=KN/N_0$ (cm²/(V s)) | 14.1 | 14.1 |

At equal pressure the model's mobility $K$ is proportional to $T$, because the density is proportional to $1/T$. The reduced mobility is the same at both temperatures.